# Spin Hall Conductivity of the Kane-Mele Model With and Without Rashba Coupling: test program

```python
"""Spin Hall response of the Kane-Mele honeycomb model.

Results under test:
  without Rashba coupling the spin Chern numbers are -1 (up), +1 (down) and
  the spin Hall conductivity is (e/4pi)(C_up - C_down) = -e/(2 pi);
  with Rashba coupling its magnitude is near (e/2pi) artanh(r)/r, r = R/Delta,
  while the spin Chern numbers of the projected spin P s_z P stay -1, +1.
Symbols: t hopping, so spin-orbit hopping, rashba Rashba hopping (all eV),
  Delta = 3 sqrt(3) so, R = 1.5 rashba, a lattice constant.
Wave vectors are in 1/a, energies in eV; basis A-up, A-down, B-up, B-down.
Electron charge is -e; spin current operator is (hbar/4){s_z, v}.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

S0 = np.eye(2)
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0])
SPIN_Z = np.kron(S0, SZ)
ROOT3 = np.sqrt(3.0)
# unit bond directions from A to B, and bond vectors in units of a
UNIT = np.array([[0, 1], [-ROOT3 / 2, -0.5], [ROOT3 / 2, -0.5]])
BOND = UNIT / ROOT3
LATTICE = np.array([[1, 0], [0.5, ROOT3 / 2]])
RECIP = 2 * np.pi * np.linalg.inv(LATTICE).T
BZ_AREA = np.linalg.det(RECIP)


def dagger(m):
    return np.conj(np.swapaxes(m, -1, -2))


def make_hops(t, so, rashba=0.0, stagger=0.0, rashba2=0.0):
    """Hopping matrices and displacements, built bond by bond."""
    mats, disp = [stagger * np.kron(SZ, S0)], [np.zeros(2)]
    a_from_b = np.array([[0, 1], [0, 0]])
    for u, d in zip(UNIT, BOND):
        hop = np.kron(a_from_b, -t * S0 + 1j * rashba * (SX * u[1] - SY * u[0]))
        mats += [hop, dagger(hop)]
        disp += [d, -d]
    for i in range(3):
        for j in range(3):
            if i != j:
                p, q = BOND[i], BOND[j]
                turn = np.sign(p[0] * q[1] - p[1] * q[0])
                d = p - q          # length one in units of a
                spin = so * turn * SZ + 2 / 3 * rashba2 * (SX * d[1] - SY * d[0])
                mats.append(1j * np.kron(SZ, spin))
                disp.append(d)
    return np.array(mats, complex).reshape(-1, 16), np.array(disp)


def bloch(k, hops):
    """H(k) and its derivatives along x and y."""
    mats, disp = hops
    phase = np.exp(1j * k @ disp.T)
    return [(phase * w @ mats).reshape(-1, 4, 4)
            for w in (1.0, 1j * disp[:, 0], 1j * disp[:, 1])]


def response(h, hx, hy, kT=0.0):
    """Sum of Im[J_nm (dH/dky)_mn]/(E_n-E_m)^2, occupied n and empty m."""
    e, u = np.linalg.eigh(h)
    current = dagger(u) @ ((SPIN_Z @ hx + hx @ SPIN_Z) / 4) @ u
    push = dagger(u) @ hy @ u
    if kT > 0:
        f = 0.5 * (1 - np.tanh(e / (2 * kT)))
    else:
        f = np.broadcast_to([1.0, 1.0, 0.0, 0.0], e.shape)
    de = e[:, :, None] - e[:, None, :]
    df = f[:, :, None] - f[:, None, :]
    safe = np.where(np.abs(de) < 1e-9, 1.0, de) ** 2
    df = np.where(np.abs(de) < 1e-9, 0.0, df)
    im = np.imag(current * np.swapaxes(push, 1, 2))
    return 0.5 * np.sum(df * im / safe, axis=(1, 2)), e


def zone_grid(order):
    """Gauss panels refined towards the zone corners at 1/3 and 2/3."""
    off = np.array([0, 0.0015, 0.006, 0.02, 0.06, 1 / 6])
    edges = np.concatenate([[0, 1], 1/3 + off, 1/3 - off, 2/3 + off, 2/3 - off])
    edges = np.unique(np.round(edges, 12))
    x, w = np.polynomial.legendre.leggauss(order)
    half = np.diff(edges) / 2
    pts = ((edges[:-1] + half)[:, None] + half[:, None] * x).ravel()
    wts = (half[:, None] * w).ravel()
    g1, g2 = np.meshgrid(pts, pts, indexing="ij")
    k = np.stack([g1.ravel(), g2.ravel()], axis=1) @ RECIP
    return k, np.outer(wts, wts).ravel() * BZ_AREA


GRID = zone_grid(8)


def spin_hall(hops, kT=0.0, grid=GRID):
    """Spin Hall conductivity in units e/(2 pi), and the global gap in eV."""
    k, w = grid
    dens, e = response(*bloch(k, hops), kT)
    return -np.sum(w * dens) / np.pi, e[:, 2].min() - e[:, 1].max()


def projected_spin(k, hops):
    e, u = np.linalg.eigh(bloch(k, hops)[0])
    occ = u[:, :, :2]
    s, mix = np.linalg.eigh(dagger(occ) @ SPIN_Z @ occ)
    return s, occ @ mix


def spin_chern(hops, n=150):
    """Chern numbers (up, down) from link variables on an n x n mesh."""
    g1, g2 = np.meshgrid(np.arange(n) / n, np.arange(n) / n, indexing="ij")
    k = np.stack([g1.ravel(), g2.ravel()], axis=1) @ RECIP
    s, states = projected_spin(k, hops)
    assert s[:, 1].min() > 0.1 and s[:, 0].max() < -0.1
    states[:, 2:, :] *= np.exp(1j * k @ BOND[0])[:, None, None]  # periodic gauge
    result = []
    for sector in (1, 0):
        w = states[:, :, sector].reshape(n, n, 4)
        l1 = np.sum(w.conj() * np.roll(w, -1, 0), axis=2)
        l2 = np.sum(w.conj() * np.roll(w, -1, 1), axis=2)
        flux = np.angle(l1 * np.roll(l2, -1, 0)
                        * np.conj(np.roll(l1, -1, 1)) * np.conj(l2))
        assert np.abs(flux).max() < 2.5
        result.append(-flux.sum() / (2 * np.pi))
    return np.array(result)


def dirac_spin_hall(r, angle):
    """Two-valley continuum integral with q held at one angle; Delta = 1."""
    x, w = np.polynomial.legendre.leggauss(80)
    x, w = (x + 1) / 2, w / 2
    p, dp = x / (1 - x), w / (1 - x) ** 2
    sx, sy = np.kron(SX, S0), np.kron(SY, S0)
    fixed = np.kron(SZ, SZ) + r * (np.kron(SX, SY) - np.kron(SY, SX))
    h = p[:, None, None] * (np.cos(angle) * sx + np.sin(angle) * sy) + fixed
    dens, _ = response(h, sx, sy)
    return -2 / np.pi * 2 * np.pi * np.sum(p * dp * dens)


def propagate(h, dt, psi):
    e, u = np.linalg.eigh(h)
    steps = (u * np.exp(-1j * e * dt)[:, None, :]) @ dagger(u)
    for step in steps:
        psi = step @ psi
    return psi


# ---- parameters: illustrative model values, not a fit to a material;
# the resulting hbar v is well above that of stanene
t, a_nm, so = 1.3, 0.47, 0.010
buckling_nm, rashba2 = 0.085, 0.010
delta = 3 * ROOT3 * so
hbar_v = ROOT3 / 2 * t * a_nm
unit_si = const.e / (2 * np.pi)
print(f"hopping t = {t:.2f} eV, lattice constant a = {a_nm:.2f} nm")
print(f"spin-orbit hopping = {1e3*so:.1f} meV")
print(f"Delta = {1e3*delta:.2f} meV, hbar v = {hbar_v:.4f} eV nm")
print(f"Rashba hopping that closes the gap = {1e3*2*ROOT3*so:.2f} meV")

# ---- no Rashba coupling: Chern numbers and conductivity
clean = make_hops(t, so)
chern = spin_chern(clean)
sigma0, gap0 = spin_hall(clean)
assert np.allclose(chern, [-1, 1], atol=1e-8)
assert abs(sigma0 - (chern[0] - chern[1]) / 2) < 1e-6
assert abs(gap0 - 2 * delta) < 1e-4
assert np.allclose(spin_chern(make_hops(t, -so)), [1, -1], atol=1e-8)
print(f"no Rashba: C_up = {chern[0]:+.6f}, C_down = {chern[1]:+.6f}")
print(f"no Rashba: sigma_s = {sigma0:+.8f} e/(2 pi)")
print(f"no Rashba: sigma_s = {sigma0*unit_si:+.5e} C")
charge_unit = 2 * const.e / const.hbar * abs(sigma0) * unit_si
print(f"|sigma_s| times 2e/hbar = {1e6*charge_unit:.3f} microsiemens")

# ---- a staggered potential beyond Delta must remove the effect
below = spin_chern(make_hops(t, so, stagger=0.7 * delta))
trivial = make_hops(t, so, stagger=1.3 * delta)
above, sigma_trivial = spin_chern(trivial), spin_hall(trivial)[0]
assert np.allclose(below, [-1, 1], atol=1e-8)
assert np.allclose(above, 0, atol=1e-8) and abs(sigma_trivial) < 1e-5
print(f"staggered potential 0.7 Delta: C_up = {below[0]:+.4f}")
print(f"staggered potential 1.3 Delta: |C_up| = {abs(above[0]):.4f}")
print(f"staggered 1.3 Delta: |sigma_s| = {abs(sigma_trivial):.6f} e/(2 pi)")

# ---- response formula against real time evolution at one wave vector
# time in hbar/eV; the wave vector is driven along y at a smoothly rising rate
mixed = make_hops(t, so, 0.020)
k_end = np.array([4 * np.pi / 3 + 0.03, 0.02])
duration, n_steps, rate = 2000.0, 4000, 1e-6
dt = duration / n_steps


def shift(time):
    return (time / 2 - duration / (2 * np.pi) * np.sin(np.pi * time / duration)
            - duration / 2)


times = (np.arange(n_steps) + 0.5) * dt
h_end, hx_end, hy_end = bloch(k_end[None], mixed)
current_end = (SPIN_Z @ hx_end[0] + hx_end[0] @ SPIN_Z) / 4
means = []
for sign in (1, -1):
    start = k_end + [0, sign * rate * shift(0.0)]
    psi = np.linalg.eigh(bloch(start[None], mixed)[0][0])[1][:, :2]
    path = k_end + np.outer(sign * rate * shift(times), [0, 1])
    psi = propagate(bloch(path, mixed)[0], dt, psi)
    means.append(np.trace(dagger(psi) @ current_end @ psi).real)
evolved = (means[0] - means[1]) / (2 * rate)
kubo = 2 * response(h_end, hx_end, hy_end)[0][0]
assert abs(evolved / kubo - 1) < 5e-3
print(f"spin current response at one k, time evolution = {evolved:.4f} a^2")
print(f"spin current response at one k, sum formula = {kubo:.4f} a^2")

# ---- Rashba sweep: lattice sum, continuum diagonalization, closed form
print("sweep: Rashba meV | r | gap meV | |sigma_s| lattice | closed form")
for rashba in (0.005, 0.010, 0.020, 0.030):
    r = rashba / (2 * ROOT3 * so)
    closed = np.arctanh(r) / r
    value, gap = spin_hall(make_hops(t, so, rashba))
    between = dirac_spin_hall(r, 0.0)
    inside = dirac_spin_hall(r, np.pi / 2)
    average = np.mean([dirac_spin_hall(r, 2 * np.pi * m / 5) for m in range(5)])
    assert abs(inside - 1) < 1e-7
    assert abs(between - (2 * closed - 1)) < 1e-7
    assert abs(average - closed) < 1e-7
    assert value < 0 and abs((abs(value) - 1) / (closed - 1) - 1) < 0.10
    assert abs(gap - 2 * (delta - 1.5 * rashba)) < 1e-4
    print(f"  {1e3*rashba:4.1f} | {r:.4f} | {1e3*gap:7.3f} | "
          f"{abs(value):.6f} | {closed:.6f}")
    if rashba == 0.020:
        kept = (r, value, inside, between)
fine = spin_hall(make_hops(t, so, 0.030), grid=zone_grid(11))[0]
assert abs(fine - value) < 1e-5
print(f"quadrature change on refinement, 30 meV = {abs(fine-value):.1e}")

r, value, inside, between = kept
chern_mixed = spin_chern(mixed)
spin_min = np.abs(projected_spin(GRID[0], mixed)[0]).min()
spin_formula = np.cos(np.arcsin(r) / 2)
assert np.allclose(chern_mixed, [-1, 1], atol=1e-8)
assert abs(spin_min - spin_formula) < 0.01
print(f"20 meV: continuum response inside blocks = {inside:.6f}")
print(f"20 meV: continuum response between blocks = {between:.6f}")
print(f"20 meV: sigma_s = {value*unit_si:+.5e} C")
print(f"20 meV: departure from e/(2 pi) = {100*(abs(value)-1):.3f} percent")
print(f"20 meV: C_up = {chern_mixed[0]:+.6f}, C_down = {chern_mixed[1]:+.6f}")
print(f"20 meV: smallest |P s_z P| lattice = {spin_min:.5f}")
print(f"20 meV: smallest |P s_z P| closed form = {spin_formula:.5f}")

# ---- size of some neglected effects, within this one-orbital model only
for temp in (77.0, 300.0):
    kT = const.k * temp / const.e
    hot = abs(spin_hall(clean, kT)[0])
    # substitution energy = Delta / x turns the Dirac integral into a finite one
    check = quad(lambda x: np.tanh(delta / (2 * kT * x)), 0, 1)[0]
    assert abs(hot - check) < 5e-3
    print(f"no Rashba at {temp:.0f} K: kT = {1e3*kT:.2f} meV, "
          f"|sigma_s| = {hot:.5f} e/(2 pi)")
buckled = abs(spin_hall(make_hops(t, so, rashba2=rashba2))[0])
print(f"second-neighbour Rashba parameter = {1e3*rashba2:.1f} meV")
print(f"  its change of |sigma_s| = {buckled-1:+.2e} e/(2 pi)")
print(f"buckling height = {buckling_nm:.3f} nm")
print(f"  unscreened gap-closing field = {10*2*delta/buckling_nm:.2f} MV/cm")

# Landau-Zener probability exp(-pi g^2) from time evolution of a crossing
g, span, n_lz = 0.5, 20.0, 10000
dt_lz = 2 * span / n_lz
tau = -span + (np.arange(n_lz) + 0.5) * dt_lz
first = np.linalg.eigh(-span * SZ + g * SX)[1][:, 0]
last = propagate(tau[:, None, None] * SZ + g * SX, dt_lz, first)
upper = np.linalg.eigh(span * SZ + g * SX)[1][:, 1]
jump = abs(np.vdot(upper, last)) ** 2
assert abs(jump - np.exp(-np.pi * g ** 2)) < 1e-3
zener = 10 * np.pi * delta ** 2 / hbar_v
print(f"in-plane Zener field scale = {zener:.4f} MV/cm")
print(f"  tunnelling exponential at a tenth of it = {np.exp(-10.0):.2e}")
print("OK")
```

Printed output:

```
hopping t = 1.30 eV, lattice constant a = 0.47 nm
spin-orbit hopping = 10.0 meV
Delta = 51.96 meV, hbar v = 0.5291 eV nm
Rashba hopping that closes the gap = 34.64 meV
no Rashba: C_up = -1.000000, C_down = +1.000000
no Rashba: sigma_s = -1.00000000 e/(2 pi)
no Rashba: sigma_s = -2.54994e-20 C
|sigma_s| times 2e/hbar = 77.481 microsiemens
staggered potential 0.7 Delta: C_up = -1.0000
staggered potential 1.3 Delta: |C_up| = 0.0000
staggered 1.3 Delta: |sigma_s| = 0.000000 e/(2 pi)
spin current response at one k, time evolution = 146.0211 a^2
spin current response at one k, sum formula = 146.0380 a^2
sweep: Rashba meV | r | gap meV | |sigma_s| lattice | closed form
   5.0 | 0.1443 |  88.923 | 1.007043 | 1.007033
  10.0 | 0.2887 |  73.922 | 1.029299 | 1.029255
  20.0 | 0.5774 |  43.918 | 1.140745 | 1.140519
  30.0 | 0.8660 |  13.901 | 1.521666 | 1.520692
quadrature change on refinement, 30 meV = 1.8e-09
20 meV: continuum response inside blocks = 1.000000
20 meV: continuum response between blocks = 1.281038
20 meV: sigma_s = -2.90884e-20 C
20 meV: departure from e/(2 pi) = 14.075 percent
20 meV: C_up = -1.000000, C_down = +1.000000
20 meV: smallest |P s_z P| lattice = 0.95184
20 meV: smallest |P s_z P| closed form = 0.95302
no Rashba at 77 K: kT = 6.64 meV, |sigma_s| = 0.99992 e/(2 pi)
no Rashba at 300 K: kT = 25.85 meV, |sigma_s| = 0.93149 e/(2 pi)
second-neighbour Rashba parameter = 10.0 meV
  its change of |sigma_s| = -7.62e-05 e/(2 pi)
buckling height = 0.085 nm
  unscreened gap-closing field = 12.23 MV/cm
in-plane Zener field scale = 0.1603 MV/cm
  tunnelling exponential at a tenth of it = 4.54e-05
OK
```
